# Why similar features share a flux profile but not a filling time: test program

```python
"""
Result under test: free-molecular features of one shape and fixed sticking
probabilities have equal steady incident-flux profiles, while their gas filling
times are proportional to size if re-emission from the wall is prompt.

Symbols and units: radius, depth and z are in nm; time is in ns; speed is in
nm/ns (equal to m/s). Flux is divided by the flux through the open mouth.
s_wall and s_floor are sticking probabilities; dwell is the mean surface delay.
The 90% filling time is when the mean gas count reaches 90% of its steady value.
Particle tracing and a balance between wall rings are independent calculations.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

BINS = 10


def disk_view(distance, radius):
    """Fraction of diffuse emission from one disk reaching an equal coaxial disk."""
    h = np.abs(distance) / radius
    return 1 + h**2 / 2 - h * np.sqrt(1 + h**2 / 4)


def ring_exchange(a, b, c, d, radius):
    """Area times view factor for two separate wall rings [a,b] and [c,d]."""
    return np.pi * radius**2 * (
        disk_view(c - b, radius) + disk_view(d - a, radius)
        - disk_view(c - a, radius) - disk_view(d - b, radius))


def ring_balance(radius, depth, s_wall, s_floor, rings=200):
    """Steady incident flux in wall bins and on floor, and mean re-emissions."""
    edge = np.linspace(0, depth, rings + 1)
    top, bottom = edge[:-1], edge[1:]
    mouth = np.pi * radius**2
    area = np.append(2 * np.pi * radius * (bottom - top), mouth)
    exchange = np.zeros((rings + 1, rings + 1))
    exchange[:-1, :-1] = ring_exchange(
        top[:, None], bottom[:, None], top[None, :], bottom[None, :], radius)
    exchange[np.arange(rings), np.arange(rings)] += area[:-1]
    to_floor = mouth * (disk_view(depth - bottom, radius)
                        - disk_view(depth - top, radius))
    exchange[:-1, -1] = to_floor
    exchange[-1, :-1] = to_floor
    direct = np.append(
        mouth * (disk_view(top, radius) - disk_view(bottom, radius)),
        mouth * disk_view(depth, radius)) / area
    reflect = np.append(np.full(rings, 1 - s_wall), 1 - s_floor)
    matrix = np.eye(rings + 1) - exchange / area[:, None] * reflect[None, :]
    flux = np.linalg.solve(matrix, direct)
    wall = flux[:-1].reshape(BINS, -1).mean(axis=1)
    return wall, flux[-1], np.sum(reflect * flux * area) / mouth


def quadrature_exchange(radius, a, b, c, d):
    """Integrate cosine*cosine/(pi*r^2) directly over two wall rings."""
    node, weight = np.polynomial.legendre.leggauss(48)
    z1 = (a + b) / 2 + (b - a) / 2 * node
    z2 = (c + d) / 2 + (d - c) / 2 * node
    angle = np.pi * (node + 1)
    w = (weight[:, None, None] * weight[None, :, None] * weight[None, None, :]
         * (b - a) / 2 * (d - c) / 2 * np.pi)
    gap = 1 - np.cos(angle)[None, None, :]
    r2 = 2 * radius**2 * gap + (z1[:, None, None] - z2[None, :, None])**2
    kernel = (radius * gap)**2 / (np.pi * r2**2)
    return 2 * np.pi * radius**2 * np.sum(w * kernel)


def quadrature_disks(radius, depth):
    """Integrate the same kernel over mouth and floor, per unit mouth area."""
    node, weight = np.polynomial.legendre.leggauss(48)
    r = radius * (node + 1) / 2
    wr = weight * radius / 2
    angle = np.pi * (node + 1)
    r1, r2 = r[:, None, None], r[None, :, None]
    distance2 = depth**2 + r1**2 + r2**2 - 2 * r1 * r2 * np.cos(angle)
    w = wr[:, None, None] * wr[None, :, None] * weight * np.pi
    return 2 / radius**2 * np.sum(w * r1 * r2 * depth**2
                                  / (np.pi * distance2**2))


class Trace:
    """Follow particles through a closed-bottom cylinder in real dimensions."""

    def __init__(self, radius, depth, s_wall, s_floor, speed_scale,
                 count, seed, dwell=0.0):
        rng = np.random.default_rng(seed)
        r = radius * np.sqrt(rng.random(count))
        phi = 2 * np.pi * rng.random(count)
        x, y, z = r * np.cos(phi), r * np.sin(phi), np.zeros(count)
        sine2 = rng.random(count)
        phi = 2 * np.pi * rng.random(count)
        dx, dy = np.sqrt(sine2) * np.cos(phi), np.sqrt(sine2) * np.sin(phi)
        dz = np.sqrt(1 - sine2)
        age = np.zeros(count)
        starts, ends = [], []
        wall_hits, floor_hits = np.zeros(BINS), 0
        stay_sum, path_sum = 0.0, 0.0
        while x.size:
            a = dx**2 + dy**2 + 1e-300
            b = x * dx + y * dy
            c = np.minimum(x**2 + y**2 - radius**2, 0)
            side = (-b + np.sqrt(b**2 - a * c)) / a
            cap = np.where(dz > 0, depth - z, -z) / dz
            path = np.minimum(side, cap)
            speed = speed_scale * np.sqrt(rng.gamma(2.0, size=x.size))
            end = age + path / speed
            starts.append(age)
            ends.append(end)
            path_sum += path.sum()
            x, y, z = x + path * dx, y + path * dy, z + path * dz
            on_wall = side < cap
            on_floor = (~on_wall) & (dz > 0)
            index = np.clip((z[on_wall] / depth * BINS).astype(int), 0, BINS - 1)
            wall_hits += np.bincount(index, minlength=BINS)
            floor_hits += on_floor.sum()
            sticking = np.where(on_wall, s_wall, s_floor)
            keep = (on_wall | on_floor) & (rng.random(x.size) >= sticking)
            stay_sum += end[~keep].sum()
            x, y, z, on_wall = x[keep], y[keep], z[keep], on_wall[keep]
            age = end[keep]
            if dwell > 0:
                age = age + rng.exponential(dwell, x.size)
            length = np.hypot(x, y)
            factor = np.where(on_wall, radius / np.maximum(length, 1e-300), 1)
            x, y = x * factor, y * factor
            z = np.where(on_wall, z, depth)
            ux, uy = x / radius, y / radius
            sine2 = rng.random(x.size)
            sine, cosine = np.sqrt(sine2), np.sqrt(1 - sine2)
            phi = 2 * np.pi * rng.random(x.size)
            p, q = sine * np.cos(phi), sine * np.sin(phi)
            dx = np.where(on_wall, -cosine * ux - p * uy, p)
            dy = np.where(on_wall, -cosine * uy + p * ux, q)
            dz = np.where(on_wall, q, -cosine)
        self.starts, self.ends = np.concatenate(starts), np.concatenate(ends)
        self.total = np.sum(self.ends - self.starts)
        self.gas_stay = self.total / count
        self.total_stay = stay_sum / count
        self.path = path_sum / count
        self.wall = wall_hits / count * radius * BINS / (2 * depth)
        self.floor = floor_hits / count

    def filled(self, time):
        return (np.minimum(self.ends, time).sum()
                - np.minimum(self.starts, time).sum()) / self.total

    def t90(self):
        return brentq(lambda t: self.filled(t) - 0.9, 0, self.ends.max(),
                      xtol=1e-5, rtol=1e-6)


# Round model inputs
radius, depth, scale = 50.0, 500.0, 10.0
s_wall, s_floor = 0.05, 0.30
mass_u, temperature = 19.0, 400.0
pressure_torr, radical_fraction = 0.010, 0.10
molecule_nm, removed_volume_nm3 = 0.36, 0.02
attempt_s, bindings_ev = 1e-13, (0.2, 0.3)
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
speed_scale = np.sqrt(2 * thermal / mass)
mean_speed = np.sqrt(8 * thermal / (np.pi * mass))

# Geometric exchange: direct integration against closed expressions
exchange_values, disk_values = [], []
for factor in (1.0, scale):
    R, L = factor * radius, factor * depth
    limits = (0.1 * L, 0.3 * L, 0.5 * L, 0.8 * L)
    direct_value = quadrature_exchange(R, *limits) / (np.pi * R**2)
    formula_value = ring_exchange(*limits, R) / (np.pi * R**2)
    assert abs(direct_value / formula_value - 1) < 1e-7
    disk_value = quadrature_disks(R, L)
    assert abs(disk_value / disk_view(L, R) - 1) < 1e-7
    exchange_values.append(direct_value)
    disk_values.append(disk_value)
assert abs(exchange_values[1] / exchange_values[0] - 1) < 1e-10
assert abs(disk_values[1] / disk_values[0] - 1) < 1e-10

# Steady balance, refinement, inert limit and changed shape
wall, floor, reemissions = ring_balance(radius, depth, s_wall, s_floor)
fine_wall, fine_floor, fine_re = ring_balance(
    radius, depth, s_wall, s_floor, rings=400)
ring_shift = max(np.max(abs(fine_wall - wall)), abs(fine_floor - floor))
assert ring_shift < 5e-4
inert_wall, inert_floor, _ = ring_balance(radius, depth, 0, 0)
assert np.max(abs(inert_wall - 1)) < 1e-8 and abs(inert_floor - 1) < 1e-8
_, deep_floor, _ = ring_balance(radius, 2 * depth, s_wall, s_floor)
assert abs(deep_floor - floor) > 0.05

# Two sizes with independent random histories; tolerances cover sampling noise
small = Trace(radius, depth, s_wall, s_floor, speed_scale, 250000, 11)
large = Trace(scale * radius, scale * depth, s_wall, s_floor,
              speed_scale, 250000, 29)
for run in (small, large):
    assert np.max(abs(run.wall - fine_wall)) < 0.015
    assert abs(run.floor - fine_floor) < 0.015
assert np.max(abs(small.wall - large.wall)) < 0.015
assert abs(small.floor - large.floor) < 0.015
small_t90, large_t90 = small.t90(), large.t90()
assert abs(large_t90 / small_t90 / scale - 1) < 0.04
assert abs(large.gas_stay / small.gas_stay / scale - 1) < 0.03
sample_times = small_t90 * np.array([0.1, 0.25, 0.5, 1.0, 1.5])
curve_shift = max(abs(small.filled(t) - large.filled(scale * t))
                  for t in sample_times)
assert curve_shift < 0.012

# Fourfold mass: same steady flux, half the speed, twice the filling time
heavy = Trace(radius, depth, s_wall, s_floor, speed_scale / 2, 100000, 37)
heavy_ratio = heavy.t90() / small_t90
assert np.max(abs(heavy.wall - fine_wall)) < 0.02
assert abs(heavy.floor - fine_floor) < 0.015
assert abs(heavy_ratio / 2 - 1) < 0.05

# Inert hole: equilibrium mean stay; doubled depth at the same width
inert = Trace(radius, depth, 0, 0, speed_scale, 60000, 43)
inert_formula = 4 * depth / mean_speed
assert abs(inert.gas_stay / inert_formula - 1) < 0.03
inert_t90 = inert.t90()
deep = Trace(radius, 2 * depth, 0, 0, speed_scale, 40000, 53)
deep_ratio = deep.t90() / inert_t90
assert 2.5 < deep_ratio < 4.2

# Surface delay: steady flux survives, strict time scaling does not
dwells = [attempt_s * np.exp(e * const.e / thermal) * 1e9 for e in bindings_ev]
delayed = []
for factor, base, seed in ((1.0, small, 61), (scale, large, 71)):
    run = Trace(factor * radius, factor * depth, s_wall, s_floor,
                speed_scale, 100000, seed, dwell=dwells[1])
    expected = base.gas_stay + dwells[1] * fine_re
    assert abs(run.total_stay / expected - 1) < 0.03
    assert np.max(abs(run.wall - fine_wall)) < 0.02
    assert abs(run.floor - fine_floor) < 0.015
    delayed.append(run)
delayed_t90 = [run.t90() for run in delayed]
delayed_ratio = delayed_t90[1] / delayed_t90[0]
assert delayed_ratio < 0.7 * scale

# Source flux, mean populations and neglected effects
pressure = pressure_torr * const.torr
source_flux = radical_fraction * pressure / thermal * mean_speed / 4
entry_rate = source_flux * 1e-27 * np.pi * radius**2
small_count = entry_rate * small.gas_stay
large_count = entry_rate * scale**2 * large.gas_stay
assert abs(large_count / small_count / scale**3 - 1) < 0.03
mean_free_path = thermal / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2
                            * pressure) * 1e9
collision_estimate = large.path / mean_free_path
recession = source_flux * 1e-27 * removed_volume_nm3 * large_t90
assert collision_estimate < 0.05 and recession / (2 * scale * radius) < 1e-3

print(f"Small hole: diameter {2*radius:.0f} nm, depth {depth:.0f} nm")
print(f"Large hole: diameter {2*scale*radius:.0f} nm, depth {scale*depth:.0f} nm")
print(f"Sticking probability: wall {s_wall:.2f}, floor {s_floor:.2f}")
print(f"Radical mass {mass_u:.0f} u; temperature {temperature:.0f} K")
print(f"Mean thermal speed: {mean_speed:.1f} m/s")
print(f"Mouth-to-floor direct fraction, small: {disk_values[0]:.6f}")
print(f"Mouth-to-floor direct fraction, large: {disk_values[1]:.6f}")
print("Incident flux / mouth flux: depth fraction, balance, small, large")
for i in range(BINS):
    print(f"  {(i+0.5)/BINS:.2f}  {fine_wall[i]:.4f}  "
          f"{small.wall[i]:.4f}  {large.wall[i]:.4f}")
print(f"  floor {fine_floor:.4f}  {small.floor:.4f}  {large.floor:.4f}")
print(f"Largest flux shift, 200 to 400 rings: {ring_shift:.2e}")
print(f"Floor flux ratio at doubled depth, same width: {deep_floor:.4f}")
print(f"90% gas filling time, small: {small_t90:.3f} ns")
print(f"90% gas filling time, large: {large_t90:.2f} ns")
print(f"Filling-time ratio, large/small: {large_t90/small_t90:.3f}")
print(f"Largest difference of scaled filling curves: {curve_shift:.4f}")
print(f"Mean gas stay: small {small.gas_stay:.3f} ns, large {large.gas_stay:.2f} ns")
print(f"Filling-time ratio for fourfold mass: {heavy_ratio:.3f}")
print(f"Inert small hole, mean stay traced: {inert.gas_stay:.3f} ns")
print(f"Inert small hole, mean stay 4L/v: {inert_formula:.3f} ns")
print(f"Inert small hole, 90% filling time: {inert_t90:.2f} ns")
print(f"Inert time ratio, doubled depth at same width: {deep_ratio:.3f}")
print(f"Mean re-emissions per entering radical: {fine_re:.3f}")
for energy, delay in zip(bindings_ev, dwells):
    equal_width = 2 * radius * delay * fine_re / small.gas_stay
    print(f"Binding {energy:.1f} eV: surface delay {delay:.4f} ns")
    print(f"  width where mean wall and gas times match: {equal_width:.1f} nm")
print(f"90% gas time with 0.3 eV delay, small: {delayed_t90[0]:.2f} ns")
print(f"90% gas time with 0.3 eV delay, large: {delayed_t90[1]:.2f} ns")
print(f"Delayed filling-time ratio, large/small: {delayed_ratio:.3f}")
print(f"Pressure {pressure_torr*1000:.0f} mTorr; radical fraction {radical_fraction:.2f}")
print(f"Radical flux at mouth: {source_flux*1e-4:.3e} cm^-2 s^-1")
print(f"Mean time between radical entries, small hole: {1/entry_rate:.2f} ns")
print(f"Mean count of gas-phase radicals: small {small_count:.4f}, large {large_count:.2f}")
print(f"Gas mean free path (diameter {molecule_nm:.2f} nm): {mean_free_path*1e-6:.2f} mm")
print(f"Mean gas collisions per stay, large: {collision_estimate:.2e}")
print(f"Molecular diameter / small-hole width: {molecule_nm/(2*radius):.4f}")
print(f"Assumed solid volume removed per radical: {removed_volume_nm3:.2f} nm^3")
print(f"Upper bound on wall recession, large hole filling with prompt re-emission: {recession:.2e} nm")
print("done: every assertion held")
```

Output:

```
Small hole: diameter 100 nm, depth 500 nm
Large hole: diameter 1000 nm, depth 5000 nm
Sticking probability: wall 0.05, floor 0.30
Radical mass 19 u; temperature 400 K
Mean thermal speed: 667.6 m/s
Mouth-to-floor direct fraction, small: 0.009805
Mouth-to-floor direct fraction, large: 0.009805
Incident flux / mouth flux: depth fraction, balance, small, large
  0.05  0.7305  0.7295  0.7292
  0.15  0.5801  0.5808  0.5791
  0.25  0.4656  0.4656  0.4672
  0.35  0.3774  0.3767  0.3778
  0.45  0.3083  0.3074  0.3095
  0.55  0.2538  0.2539  0.2536
  0.65  0.2107  0.2094  0.2105
  0.75  0.1766  0.1748  0.1753
  0.85  0.1499  0.1494  0.1492
  0.95  0.1292  0.1282  0.1278
  floor 0.1499  0.1490  0.1481
Largest flux shift, 200 to 400 rings: 2.01e-05
Floor flux ratio at doubled depth, same width: 0.0271
90% gas filling time, small: 3.320 ns
90% gas filling time, large: 33.34 ns
Filling-time ratio, large/small: 10.042
Largest difference of scaled filling curves: 0.0009
Mean gas stay: small 1.002 ns, large 10.04 ns
Filling-time ratio for fourfold mass: 1.998
Inert small hole, mean stay traced: 2.985 ns
Inert small hole, mean stay 4L/v: 2.996 ns
Inert small hole, 90% filling time: 14.15 ns
Inert time ratio, doubled depth at same width: 3.384
Mean re-emissions per entering radical: 6.531
Binding 0.2 eV: surface delay 0.0331 ns
  width where mean wall and gas times match: 21.6 nm
Binding 0.3 eV: surface delay 0.6023 ns
  width where mean wall and gas times match: 392.6 nm
90% gas time with 0.3 eV delay, small: 17.03 ns
90% gas time with 0.3 eV delay, large: 46.46 ns
Delayed filling-time ratio, large/small: 2.728
Pressure 10 mTorr; radical fraction 0.10
Radical flux at mouth: 4.029e+17 cm^-2 s^-1
Mean time between radical entries, small hole: 31.60 ns
Mean count of gas-phase radicals: small 0.0317, large 31.76
Gas mean free path (diameter 0.36 nm): 7.19 mm
Mean gas collisions per stay, large: 9.31e-04
Molecular diameter / small-hole width: 0.0036
Assumed solid volume removed per radical: 0.02 nm^3
Upper bound on wall recession, large hole filling with prompt re-emission: 2.69e-06 nm
done: every assertion held
```
